# Carrier isolation with two phase modulators and a delay line: verification in Python

```python
"""
Result under test: two equal phase modulators (peak phase m), driven in
quadrature and separated by a quarter drive period, cancel for forward light.
For backward light they add to 2m cos(x), so the carrier power is J0(2m)^2,
which first vanishes at m = j01/2 = about 1.20 rad.

Symbols: x = drive angular frequency times time; theta = optical delay between
modulator centres, as a drive angle; phi = drive phase of modulator 2 relative
to modulator 1; transit = optical transit angle of one electrode; rf_ratio =
radio-frequency index over optical group index (0 means driven in phase along
its whole length); harmonic = relative second-harmonic amplitude of the drive,
in phase with the fundamental at its positive peaks (largest carrier leak).
Forward light meets modulator 1 first. Electrodes are fed from the port 1 end.
"""
import numpy as np
from scipy.constants import c, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import jn_zeros, jv

SAMPLES = 256
x_grid = 2 * pi * np.arange(SAMPLES) / SAMPLES
orders = np.fft.fftfreq(SAMPLES, 1 / SAMPLES)
nodes, weights = np.polynomial.legendre.leggauss(24)


def light_phase(forward, m1, m2, theta=pi/2, phi=pi/2, transit=0.0,
                rf_ratio=0.0, harmonic=0.0):
    """Phase gathered by following light through the local drive."""
    offset = nodes * transit / 2
    total = np.zeros(SAMPLES)
    for index, centre, drive_phase in ((m1, 0.0, 0.0), (m2, theta, phi)):
        position = centre + offset
        travel = position - theta if forward else -position
        argument = (x_grid[:, None] + travel + drive_phase
                    - rf_ratio * offset)
        drive = np.cos(argument) + harmonic * np.cos(2 * argument)
        total += index * (drive @ weights) / 2
    return total


def spectrum(*args, **kwargs):
    return np.fft.fft(np.exp(1j * light_phase(*args, **kwargs))) / SAMPLES


def carrier_power(*args, **kwargs):
    return abs(spectrum(*args, **kwargs)[0])**2


def decibel(ratio):
    return 10 * np.log10(ratio)


def sine_ratio(u):
    return np.sinc(u / pi)


# Forward cancellation and the backward null, from the followed light.
for m in (0.3, 1.2, 4.0):
    assert np.max(abs(light_phase(True, m, m))) < 1e-12
    backward = spectrum(False, m, m)
    assert np.allclose(abs(backward)**2, jv(orders, 2*m)**2, atol=1e-12)
m_null = brentq(lambda m: spectrum(False, m, m)[0].real, 0.5, 2.0,
                xtol=1e-13)
assert abs(m_null - jn_zeros(0, 1)[0] / 2) < 1e-10
assert all(spectrum(False, m, m)[0].real > 0
           for m in np.linspace(0, 0.999 * m_null, 100))
assert abs(np.sum(jv(np.arange(-40, 41), 2*m_null)**2) - 1) < 1e-12

# General delay and drive phase, and the drive needed away from quadrature.
for m, theta, phi in ((0.8, 0.7, 1.9), (1.5, 2.2, -0.4), (2.1, 4.0, 1.1)):
    for forward, sign in ((True, 1), (False, -1)):
        expected = jv(0, 2*m*np.cos((phi + sign*theta) / 2))**2
        found = carrier_power(forward, m, m, theta=theta, phi=phi)
        assert abs(found - expected) < 1e-12
for theta in (0.6, 1.0, 2.3):
    m = m_null / np.sin(theta)
    assert np.max(abs(light_phase(True, m, m, theta, pi-theta))) < 1e-12
    assert carrier_power(False, m, m, theta, pi-theta) < 1e-18

# Unequal modulators.
assert abs(carrier_power(True, 1.5, 0.9) - jv(0, 0.6)**2) < 1e-12
assert abs(carrier_power(False, 1.5, 0.9) - jv(0, 2.4)**2) < 1e-12

# Long electrodes: reduction of the index in each direction.
for transit, ratio in ((0.7, 0.0), (1.3, 1.0), (2.0, 0.6)):
    settings = dict(transit=transit, rf_ratio=ratio)
    for forward, sign in ((True, -1), (False, 1)):
        single = np.max(abs(np.fft.fft(light_phase(
            forward, 1.0, 0.0, **settings)))) * 2 / SAMPLES
        expected = sine_ratio(transit * (1 + sign*ratio) / 2)
        assert abs(single - expected) < 1e-11
    assert np.max(abs(light_phase(True, 1.4, 1.4, **settings))) < 1e-12
    needed = m_null / sine_ratio(transit * (1 + ratio) / 2)
    assert carrier_power(False, needed, needed, **settings) < 1e-18

# Light between the modulators, and backward input at a sideband frequency.
between = carrier_power(True, m_null, 0.0)
assert abs(between - jv(0, m_null)**2) < 1e-12
shifted_input = np.exp(1j * (light_phase(False, m_null, m_null) + x_grid))
off_carrier = abs(np.mean(shifted_input))**2
assert abs(off_carrier - jv(1, 2*m_null)**2) < 1e-12

# Example inputs: rough typical thin-film lithium niobate values.
wavelength = 1550e-9
drive_frequency = 2e9
group_index = 2.2
electrode_length = 8e-3
voltage_length = 5e-2       # V m, one phase modulator, for a phase of pi
electrode_gap = 5e-6
reversal_field = 20e6       # V/m, rough domain-reversal field
filter_linewidth = 0.2e9    # full width at half maximum
loss_db_per_cm = 0.3
index_per_kelvin = 3e-5
dispersion = 1e-24          # s^2/m, rough upper size
delay_error = 0.02
harmonic_dbc = -30.0
band_edge = 1530e-9

omega = 2 * pi * drive_frequency
delay = 1 / (4 * drive_frequency)
delay_length = c * delay / group_index
assert delay_length > electrode_length
half_wave_voltage = voltage_length / electrode_length
drive_voltage = m_null * half_wave_voltage / pi
drive_field = drive_voltage / electrode_gap

# Single-pole filter, taken as lossless at resonance: sideband sum against its
# equation of motion. It stands for a ring only if the free spectral range is
# far above the drive frequency; a real ring also adds insertion loss.
gamma = filter_linewidth / (2 * drive_frequency)
filter_power = 1 / (1 + (orders / gamma)**2)
leakage = np.sum(jv(orders, 2*m_null)**2 * filter_power)
start = 2 * pi * 70
motion = solve_ivp(
    lambda x, a: gamma * (np.exp(2j * m_null * np.cos(x)) - a),
    (0, start + 2*pi), np.array([0j]), method="DOP853",
    t_eval=start + x_grid[::4], rtol=1e-9, atol=1e-11)
assert motion.success
leakage_motion = np.mean(abs(motion.y[0])**2)
assert abs(leakage_motion / leakage - 1) < 1e-4

# Neglected effects, each alone.
transit = omega * electrode_length * group_index / c
in_phase_factor = sine_ratio(transit / 2)
end_fed_factor = sine_ratio(transit)
end_fed_leak = carrier_power(False, m_null, m_null, transit=transit,
                             rf_ratio=1.0)
m_end_fed = m_null / end_fed_factor
theta_wrong = pi / 2 * (1 + delay_error)
delay_forward = carrier_power(True, m_null, m_null, theta=theta_wrong)
delay_backward = carrier_power(False, m_null, m_null, theta=theta_wrong)
h = 10**(harmonic_dbc / 20)
harmonic_forward = carrier_power(True, m_null, m_null, harmonic=h)
harmonic_backward = carrier_power(False, m_null, m_null, harmonic=h)
assert abs(harmonic_forward - jv(0, 2*m_null*h)**2) < 1e-12
estimate = (2 * m_null * h * jv(2, 2*m_null))**2
assert abs(harmonic_backward / estimate - 1) < 5e-3
m_edge = m_null * wavelength / band_edge
edge_leak = carrier_power(False, m_edge, m_edge)
dispersion_phase = dispersion * delay_length * omega**2 / 2
path_loss = loss_db_per_cm * 100 * (delay_length + electrode_length)
ring_shift = c / wavelength * index_per_kelvin / group_index
ring_tolerance = filter_linewidth / 2 / ring_shift

# End-fed electrodes with corrected drive, delay error, harmonic and filter.
combined = dict(theta=theta_wrong, transit=transit, rf_ratio=1.0, harmonic=h)
all_forward = carrier_power(True, m_end_fed, m_end_fed, **combined)
all_backward = np.sum(
    abs(spectrum(False, m_end_fed, m_end_fed, **combined))**2 * filter_power)

print(f"Null: peak phase per modulator = {m_null:.6f} rad")
print(f"Null: total backward index = {2*m_null:.6f} rad")
print(f"Forward carrier share at null = {carrier_power(True, m_null, m_null):.6f}")
for n in (1, 2, 3):
    print(f"Backward power in each sideband {n} = {jv(n, 2*m_null)**2:.5f}")
print(f"Forward carrier share between modulators = {between:.4f}")
print(f"Backward sideband input returned at carrier = {off_carrier:.4f}")
print(f"Input: wavelength = {wavelength*1e9:.0f} nm")
print(f"Input: drive frequency = {drive_frequency/1e9:.1f} GHz")
print(f"Input: optical group index = {group_index:.1f}")
print(f"Input: electrode length = {electrode_length*1e3:.1f} mm")
print(f"Input: voltage-length product = {voltage_length*100:.1f} V cm")
print(f"Input: electrode gap = {electrode_gap*1e6:.1f} um")
print(f"Input: filter full linewidth = {filter_linewidth/1e9:.2f} GHz")
print(f"Quarter-period delay = {delay*1e12:.1f} ps")
print(f"Centre-to-centre path = {delay_length*1e3:.2f} mm")
print(f"Half-wave voltage = {half_wave_voltage:.2f} V")
print(f"Drive amplitude, point model = {drive_voltage:.3f} V")
print(f"Filtered backward leakage, sideband sum = {leakage:.4e}")
print(f"Filtered backward leakage, motion = {leakage_motion:.4e}")
print(f"Filter-limited isolation = {-decibel(leakage):.2f} dB")
print(f"Electrode transit angle = {transit:.4f} rad")
print(f"Index factor, electrode driven in phase = {in_phase_factor:.4f}")
print(f"Backward index factor, end-fed = {end_fed_factor:.4f}")
print(f"End-fed carrier leak, drive uncorrected = {decibel(end_fed_leak):.2f} dB")
print(f"End-fed corrected peak phase = {m_end_fed:.4f} rad")
print(f"End-fed corrected drive = {drive_voltage/end_fed_factor:.3f} V")
print(f"Input: delay error = {delay_error*100:.1f} %")
print(f"Delay error: forward carrier lost = {1-delay_forward:.3e}")
print(f"Delay error: backward carrier = {decibel(delay_backward):.1f} dB")
print(f"Input: drive second harmonic, in phase = {harmonic_dbc:.0f} dBc")
print(f"Harmonic: forward carrier lost = {1-harmonic_forward:.3e}")
print(f"Harmonic: backward carrier = {decibel(harmonic_backward):.2f} dB")
print(f"Input: band-edge wavelength = {band_edge*1e9:.0f} nm")
print(f"Band edge: backward carrier = {decibel(edge_leak):.2f} dB")
print(f"Input: rough upper dispersion size = {dispersion*1e27:.0f} ps^2/km")
print(f"First-sideband dispersion phase = {dispersion_phase:.2e} rad")
print(f"Input: propagation loss = {loss_db_per_cm:.1f} dB/cm")
print(f"Path loss without filter, either direction = {path_loss:.2f} dB")
print(f"Peak drive field, voltage over gap = {drive_field*1e-8:.4f} MV/cm")
print(f"Input: rough reversal field = {reversal_field*1e-8:.2f} MV/cm")
print(f"Drive field over reversal field = {drive_field/reversal_field:.4f}")
print(f"Input: rough index change = {index_per_kelvin:.1e} 1/K")
print(f"Ring filter thermal shift = {ring_shift/1e9:.2f} GHz/K")
print(f"Temperature change for half linewidth = {ring_tolerance:.4f} K")
print(f"Combined: forward carrier share = {all_forward:.5f}")
print(f"Combined: filtered backward power = {all_backward:.4e}")
print(f"Combined: isolation = {decibel(all_forward/all_backward):.2f} dB")
print("all tests passed")
```

Running it gives:

```
Null: peak phase per modulator = 1.202413 rad
Null: total backward index = 2.404826 rad
Forward carrier share at null = 1.000000
Backward power in each sideband 1 = 0.26951
Backward power in each sideband 2 = 0.18641
Backward power in each sideband 3 = 0.03960
Forward carrier share between modulators = 0.4488
Backward sideband input returned at carrier = 0.2695
Input: wavelength = 1550 nm
Input: drive frequency = 2.0 GHz
Input: optical group index = 2.2
Input: electrode length = 8.0 mm
Input: voltage-length product = 5.0 V cm
Input: electrode gap = 5.0 um
Input: filter full linewidth = 0.20 GHz
Quarter-period delay = 125.0 ps
Centre-to-centre path = 17.03 mm
Half-wave voltage = 6.25 V
Drive amplitude, point model = 2.392 V
Filtered backward leakage, sideband sum = 1.6004e-03
Filtered backward leakage, motion = 1.6004e-03
Filter-limited isolation = 27.96 dB
Electrode transit angle = 0.7377 rad
Index factor, electrode driven in phase = 0.9775
Backward index factor, end-fed = 0.9117
End-fed carrier leak, drive uncorrected = -18.82 dB
End-fed corrected peak phase = 1.3188 rad
End-fed corrected drive = 2.624 V
Input: delay error = 2.0 %
Delay error: forward carrier lost = 7.132e-04
Delay error: backward carrier = -76.2 dB
Input: drive second harmonic, in phase = -30 dBc
Harmonic: forward carrier lost = 2.888e-03
Harmonic: backward carrier = -29.68 dB
Input: band-edge wavelength = 1530 nm
Band edge: backward carrier = -35.80 dB
Input: rough upper dispersion size = 1000 ps^2/km
First-sideband dispersion phase = 1.34e-06 rad
Input: propagation loss = 0.3 dB/cm
Path loss without filter, either direction = 0.75 dB
Peak drive field, voltage over gap = 0.0048 MV/cm
Input: rough reversal field = 0.20 MV/cm
Drive field over reversal field = 0.0239
Input: rough index change = 3.0e-05 1/K
Ring filter thermal shift = 2.64 GHz/K
Temperature change for half linewidth = 0.0379 K
Combined: forward carrier share = 0.99567
Combined: filtered backward power = 2.1882e-03
Combined: isolation = 26.58 dB
all tests passed
```
